# Mean excitation energy from proton stopping: asymptotic error propagation in silicon: a program that tests the result

```python
"""Error propagation from proton stopping power S to mean excitation energy I.

Result under test: for S = K*L/beta^2, L = ln(2 m c^2 beta^2 gamma^2/I) - beta^2,
a relative error eps in S changes the inferred I by the factor exp(-L*eps).
For 2 MeV protons in silicon, 1 percent in S gives about 3.2 percent in I.
Symbols: m electron mass, beta = v/c, gamma Lorentz factor, K independent of I.
Omitted shell, Barkas and Bloch terms are estimated with separate models.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import digamma, eval_hermite, exp1, factorial
from scipy.special import gammaincc, k0, k1
from pyscf import gto, scf

# Inputs: rough typical silicon values and a round foil thickness
ENERGY = 2.0e6          # eV
I_SI = 170.0            # eV
DENSITY = 2.33          # g/cm^3
MOLAR_MASS = 28.09      # g/mol
Z_SI = 14
THICKNESS = 1000.0      # nm
EPS = 0.01

MEC2 = const.m_e * const.c**2 / const.e
MPC2 = const.m_p * const.c**2 / const.e
R_E_NM = const.physical_constants["classical electron radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]
ATOMS_NM3 = DENSITY / MOLAR_MASS * const.N_A * 1e-21


def kinematics(energy):
    gamma = 1 + energy / MPC2
    return 1 - 1 / gamma**2, gamma


def bethe_number(energy, mean_exc):
    beta2, gamma = kinematics(energy)
    return np.log(2 * MEC2 * beta2 * gamma**2 / mean_exc) - beta2


def stopping(energy, mean_exc):
    """Electronic stopping power in eV/nm."""
    beta2, _ = kinematics(energy)
    prefactor = 4 * np.pi * ATOMS_NM3 * Z_SI * R_E_NM**2 * MEC2 / beta2
    return prefactor * bethe_number(energy, mean_exc)


def infer_i(measured, energy):
    """Mean excitation energy that reproduces a measured stopping power."""
    return brentq(lambda i: stopping(energy, i) - measured, 50, 600,
                  xtol=1e-10)


beta2, gamma = kinematics(ENERGY)
beta = np.sqrt(beta2)
L = bethe_number(ENERGY, I_SI)
S = stopping(ENERGY, I_SI)

# Finite proton mass in the largest energy transfer
mass_ratio = MEC2 / MPC2
mass_term = -0.5 * np.log(1 + 2 * gamma * mass_ratio + mass_ratio**2)
assert abs(mass_term) < 1e-3

# Numerical inversion against the exponential law and its linear form
I_high = infer_i(S * (1 + EPS), ENERGY)
I_low = infer_i(S * (1 - EPS), ENERGY)
shift_high = I_high / I_SI - 1
shift_low = I_low / I_SI - 1
assert abs(shift_high - np.expm1(-L * EPS)) < 1e-8
assert abs(shift_low - np.expm1(L * EPS)) < 1e-8
assert abs((shift_low - shift_high) / 2 - L * EPS) < 1e-4
assert abs(100 * L * EPS - 3.2) < 0.1

# Beam energy assumed 1 percent too high
shift_energy = infer_i(S, ENERGY * (1 + EPS)) / I_SI - 1
assert abs(np.log1p(shift_energy) + EPS * (L - 1)) < 3e-4


# Oscillator form factor from wave functions, to support the stopping sum
def form_factor(n, k):
    norm = 1 / np.sqrt(np.pi * 2.0**n * factorial(n))

    def part(trig):
        return quad(lambda x: norm * eval_hermite(n, x) * np.exp(-x * x)
                    * trig(k * x), -10, 10, limit=200)[0]
    return part(np.cos)**2 + part(np.sin)**2


for n_level, wave in ((1, 0.7), (3, 1.6), (4, 2.3)):
    u = wave**2 / 2
    poisson = u**n_level * np.exp(-u) / factorial(n_level)
    assert abs(form_factor(n_level, wave) - poisson) < 1e-8


def oscillator_number(b):
    """Quantum stopping number of an oscillator; b = 2 m v^2/(hbar omega)."""
    n = np.arange(2, int(2 * b) + 80)
    return 0.5 * exp1(1 / b) + 0.5 * np.sum(gammaincc(n - 1, n**2 / b)
                                            / (n - 1))


# The explicit sum must approach the Bethe logarithm for fast ions
gap_200 = np.log(200) - oscillator_number(200.0)
gap_2000 = np.log(2000) - oscillator_number(2000.0)
assert abs(gap_2000) < 0.005
assert 5 < gap_200 / gap_2000 < 15

# Shell model: one oscillator per electron, scaled Hartree-Fock energies
atom = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
hf = scf.UHF(atom)
hf.kernel()
assert hf.converged
binding = np.concatenate([-hf.mo_energy[s][hf.mo_occ[s] > 0]
                          for s in (0, 1)]) * HARTREE
assert len(binding) == Z_SI and np.all(binding > 0)
log_mean = np.exp(np.mean(np.log(binding)))
relative = binding / log_mean
two_mv2 = 2 * MEC2 * beta2


def shell_number(mean_exc):
    return np.mean([oscillator_number(two_mv2 / (mean_exc * r))
                    for r in relative])


L_shell = shell_number(I_SI)
d_shell = L_shell - np.log(two_mv2 / I_SI)
I_shell = brentq(lambda i: shell_number(i) - (1 + EPS) * L_shell, 100, 250)
shift_shell = I_shell / I_SI - 1
assert abs(-shift_shell / (L * EPS) - 1) < 0.15

# Bloch term, digamma form against an explicit series
y = const.alpha / beta
d_bloch = float(np.real(digamma(1 + 0j) - digamma(1 + 1j * y)))
k = np.arange(1, 20001)
assert abs(d_bloch + y**2 * np.sum(1 / (k * (k**2 + y**2)))) < 1e-8

# Classical collisions with an oscillator, in atomic units
speed = beta / const.alpha
omega = I_SI / HARTREE


def distant_collisions(p_min):
    """Charge-even and charge-odd stopping numbers beyond p_min."""
    nodes, weights = np.polynomial.legendre.leggauss(24)
    log_span = np.log(5 * speed / omega / p_min)
    p = p_min * np.exp(0.5 * log_span * (nodes + 1))[None, :]
    w = 0.5 * log_span * weights
    charge = np.array([1.0, -1.0, 0.5, -0.5])[:, None]
    pos = np.zeros((2, 4, 24))
    vel = np.zeros_like(pos)

    def acceleration(r, t):
        dx = speed * t - r[0]
        dy = p - r[1]
        f = charge / (dx * dx + dy * dy)**1.5
        return np.array([f * dx, f * dy]) - omega**2 * r

    t_end = 40 / speed
    steps = int(2 * t_end / 0.002)
    h = 2 * t_end / steps
    for j in range(steps):
        t = -t_end + j * h
        a1 = acceleration(pos, t)
        v2 = vel + h / 2 * a1
        a2 = acceleration(pos + h / 2 * vel, t + h / 2)
        v3 = vel + h / 2 * a2
        a3 = acceleration(pos + h / 2 * v2, t + h / 2)
        v4 = vel + h * a3
        a4 = acceleration(pos + h * v3, t + h)
        pos = pos + h / 6 * (vel + 2 * v2 + 2 * v3 + v4)
        vel = vel + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    transfer = 0.5 * np.sum(vel**2 + omega**2 * pos**2, axis=0)
    number = (transfer * p**2) @ w * speed**2 / (2 * charge[:, 0]**2)
    even = (number[0] + number[1]) / 2
    odd = (number[0] - number[1]) / 2
    odd_half = (number[2] - number[3]) / 2
    return even, odd, odd_half


p_inner = np.sqrt(1 / (2 * omega))
p_outer = np.sqrt(3) * p_inner
barkas = []
for cutoff in (p_inner, p_outer):
    even, odd, odd_half = distant_collisions(cutoff)
    xi = omega * cutoff / speed
    assert abs(even / (xi * k0(xi) * k1(xi)) - 1) < 0.02
    assert odd > 0 and abs(odd_half / odd - 0.5) < 0.025
    barkas.append(odd)
d_barkas = barkas[0]
L_total = L + d_shell + d_barkas + d_bloch

# Fitting the bare formula to data that contain a correction shifts I
for delta in (d_shell, d_barkas, d_bloch):
    fitted = infer_i(S * (1 + delta / L), ENERGY)
    assert abs(fitted / I_SI - np.exp(-delta)) < 1e-8

# Finite foil: integrate the slowing down
path = solve_ivp(lambda x, e: [-stopping(e[0], I_SI)], (0, THICKNESS),
                 [ENERGY], rtol=1e-11, atol=1e-5)
loss = ENERGY - path.y[0, -1]
average_s = loss / THICKNESS
shift_entry = infer_i(average_s, ENERGY) / I_SI - 1
shift_mean = infer_i(average_s, ENERGY - loss / 2) / I_SI - 1
assert abs(shift_mean) < 3e-4 and abs(shift_mean) < abs(shift_entry) / 10

print(f"Proton energy: {ENERGY/1e6:.2f} MeV")
print(f"Input mean excitation energy I: {I_SI:.1f} eV")
print(f"Input density: {DENSITY:.2f} g/cm3")
print(f"Input molar mass: {MOLAR_MASS:.2f} g/mol")
print(f"beta squared: {beta2:.6f} (no unit)")
print(f"gamma: {gamma:.6f} (no unit)")
print(f"2 m c^2 beta^2 gamma^2: {two_mv2*gamma**2:.1f} eV")
print(f"Ratio to I: {two_mv2*gamma**2/I_SI:.3f} (no unit)")
print(f"Logarithm alone: {L+beta2:.4f} (no unit)")
print(f"Bethe stopping number L: {L:.4f} (no unit)")
print(f"Finite proton mass change of L: {mass_term:.5f} (no unit)")
print(f"Linear error of I for 1% in S: {100*L*EPS:.3f} %")
print(f"I inferred, S 1% high: {I_high:.2f} eV")
print(f"Shift of I, S 1% high: {100*shift_high:.3f} %")
print(f"I inferred, S 1% low: {I_low:.2f} eV")
print(f"Shift of I, S 1% low: {100*shift_low:.3f} %")
for e_mev in (1, 5, 10):
    print(f"Linear error of I at {e_mev} MeV: "
          f"{100*EPS*bethe_number(e_mev*1e6, I_SI):.2f} %")
print(f"Shift of I, beam energy set 1% high: {100*shift_energy:.3f} %")
print(f"Stopping power S: {S:.3f} eV/nm")
print(f"Foil thickness: {THICKNESS:.0f} nm")
print(f"Energy loss in foil: {loss/1e3:.3f} keV")
print(f"1% of energy loss: {EPS*loss/1e3:.3f} keV")
print(f"1% of thickness: {EPS*THICKNESS:.1f} nm")
print(f"Average S over entrance S, minus 1: {100*(average_s/S-1):.3f} %")
print(f"Shift of I using entrance energy: {100*shift_entry:.3f} %")
print(f"Shift of I using mean energy: {100*shift_mean:.4f} %")
print(f"Oscillator sum, ln B minus L at B=200: {gap_200:.5f} (no unit)")
print(f"Oscillator sum, ln B minus L at B=2000: {gap_2000:.6f} (no unit)")
print(f"HF log-mean orbital energy: {log_mean:.2f} eV")
print(f"Frequency scale factor: {I_SI/log_mean:.3f} (no unit)")
print(f"Shell-model stopping number: {L_shell:.4f} (no unit)")
print(f"Shell correction to L: {d_shell:.4f} (no unit)")
print(f"Barkas, distant, inner cutoff: {barkas[0]:.4f} (no unit)")
print(f"Barkas, distant, outer cutoff: {barkas[1]:.4f} (no unit)")
print(f"Inner and outer cutoff: {p_inner:.3f}, {p_outer:.3f} bohr")
print(f"Bloch parameter y: {y:.4f} (no unit)")
print(f"Bloch correction to L: {d_bloch:.4f} (no unit)")
print(f"Shift of I if shell term omitted: {100*np.expm1(-d_shell):.2f} %")
print(f"Shift of I if Barkas term omitted: {100*np.expm1(-d_barkas):.2f} %")
print(f"Shift of I if Bloch term omitted: {100*np.expm1(-d_bloch):.2f} %")
print(f"L with all three corrections: {L_total:.4f} (no unit)")
print(f"Error of I, corrections held fixed: {100*EPS*L_total:.2f} %")
print(f"Shift of I in shell model, S 1% high: {100*shift_shell:.2f} %")
print("verified")
```

Printed output:

```
Proton energy: 2.00 MeV
Input mean excitation energy I: 170.0 eV
Input density: 2.33 g/cm3
Input molar mass: 28.09 g/mol
beta squared: 0.004250 (no unit)
gamma: 1.002132 (no unit)
2 m c^2 beta^2 gamma^2: 4361.6 eV
Ratio to I: 25.656 (no unit)
Logarithm alone: 3.2448 (no unit)
Bethe stopping number L: 3.2405 (no unit)
Finite proton mass change of L: -0.00055 (no unit)
Linear error of I for 1% in S: 3.241 %
I inferred, S 1% high: 164.58 eV
Shift of I, S 1% high: -3.189 %
I inferred, S 1% low: 175.60 eV
Shift of I, S 1% low: 3.294 %
Linear error of I at 1 MeV: 2.55 %
Linear error of I at 5 MeV: 4.15 %
Linear error of I at 10 MeV: 4.84 %
Shift of I, beam energy set 1% high: -2.213 %
Stopping power S: 27.193 eV/nm
Foil thickness: 1000 nm
Energy loss in foil: 27.321 keV
1% of energy loss: 0.273 keV
1% of thickness: 10.0 nm
Average S over entrance S, minus 1: 0.473 %
Shift of I using entrance energy: -1.522 %
Shift of I using mean energy: -0.0003 %
Oscillator sum, ln B minus L at B=200: 0.01533 (no unit)
Oscillator sum, ln B minus L at B=2000: 0.001503 (no unit)
HF log-mean orbital energy: 92.49 eV
Frequency scale factor: 1.838 (no unit)
Shell-model stopping number: 3.1016 (no unit)
Shell correction to L: -0.1390 (no unit)
Barkas, distant, inner cutoff: 0.0445 (no unit)
Barkas, distant, outer cutoff: 0.0244 (no unit)
Inner and outer cutoff: 0.283, 0.490 bohr
Bloch parameter y: 0.1119 (no unit)
Bloch correction to L: -0.0149 (no unit)
Shift of I if shell term omitted: 14.91 %
Shift of I if Barkas term omitted: -4.35 %
Shift of I if Bloch term omitted: 1.50 %
L with all three corrections: 3.1311 (no unit)
Error of I, corrections held fixed: 3.13 %
Shift of I in shell model, S 1% high: -2.91 %
verified
```
